# Unscreened Alloy-Limited Mobility in a Fang-Howard Inversion Channel

Consider electrons held against a flat wall at $z=0$ in a random alloy that fills the half-space $z>0$. Their sheet density is $n$, and all of them occupy the lowest subband. The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, with the electron charge equal to $-1$. The effective masses are $m_z$ normal to the wall and $m_t$ in the plane; the band is parabolic in both directions, and the in-plane mass is isotropic. The relative permittivity is $\kappa$, the number of equivalent valleys is $g$, and $A$ is the area of the layer. The envelope of the subband is the Fang-Howard function

$$
\zeta(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad \int_0^\infty \zeta^2\,dz=1,
$$

which vanishes at the wall, as an infinitely high barrier requires. Its mean depth is $\langle z\rangle=3/b$.

A fraction $x$ of the lattice sites carries the second atomic species. Let $c_i=1$ on such a site and $c_i=0$ on the others, with different sites uncorrelated. The average alloy potential belongs to the band edge of the mean crystal. What scatters is the departure from the average, modelled by contact potentials:

$$
V(\mathbf r)=U\Omega\sum_i (c_i-x)\,\delta(\mathbf r-\mathbf R_i).
$$

Here $U$ is an energy that measures the difference between the species and $\Omega$ is the volume per site. Scattering is taken as weak and, at first, as confined to one valley. Screening, image forces and depletion charge are left out until their effects are examined below.

**The scattering rate.** Since $c_i$ is 1 with probability $x$ and 0 otherwise, $\langle c_i^2\rangle=x$ and

$$
\langle (c_i-x)^2\rangle=x-x^2=x(1-x).
$$

Between in-plane states $e^{i\mathbf k\cdot\boldsymbol\rho}/\sqrt A$ and $e^{i\mathbf k'\cdot\boldsymbol\rho}/\sqrt A$, with $\mathbf q=\mathbf k-\mathbf k'$, the matrix element is

$$
M_{\mathbf q}=\frac{U\Omega}{A}\sum_i (c_i-x)\,\zeta^2(z_i)\,e^{i\mathbf q\cdot\boldsymbol\rho_i}.
$$

In the average of $|M_{\mathbf q}|^2$ the terms with two different sites vanish, and in the remaining terms the phases cancel. The envelope varies slowly over a lattice cell, so $\sum_i\to (A/\Omega)\int dz$, and

$$
\langle|M_{\mathbf q}|^2\rangle=\frac{U^2\Omega^2}{A^2}\,x(1-x)\sum_i\zeta^4(z_i)
=\frac{x(1-x)U^2\Omega}{A}\,I_4,\qquad I_4=\int_0^\infty\zeta^4\,dz .
$$

For the Fang-Howard function

$$
I_4=\frac{b^6}{4}\int_0^\infty z^4e^{-2bz}\,dz=\frac{b^6}{4}\,\frac{4!}{(2b)^5}=\frac{3b}{16}.
$$

The integral $I_4$ is an inverse thickness. A thin layer samples few sites, so the composition it sees fluctuates strongly; a thick one averages over more sites.

The golden rule gives the momentum relaxation rate

$$
\frac1\tau=2\pi\,A\int\frac{d^2k'}{(2\pi)^2}\,\langle|M_{\mathbf q}|^2\rangle\,(1-\cos\theta)\,\delta(E_{\mathbf k}-E_{\mathbf k'}) ,
$$

where $\theta$ is the angle between $\mathbf k$ and $\mathbf k'$. Contact scattering conserves spin, so the final states have one spin direction. Because $\langle|M_{\mathbf q}|^2\rangle$ does not depend on $\theta$, the cosine averages to zero. With $k'dk'=m_t\,dE'$, the remaining integral is the density of states $2\pi m_t/(2\pi)^2=m_t/(2\pi)$. Therefore

$$
\frac1\tau=m_t\,x(1-x)\,U^2\,\Omega\,I_4 .
$$

This rate is independent of energy. Thermal averaging leaves it unchanged, and within this model the mobility does not depend on temperature while one subband is occupied. The mobility is

$$
\mu=\frac{\tau}{m_t}=\frac{1}{m_t^2\,x(1-x)U^2\Omega I_4}=\frac{16}{3\,m_t^2\,x(1-x)\,U^2\,\Omega\,b}.
$$

Two numerical tests bear on these steps. In 1000 random diamond-lattice alloys, 6 by 6 cells wide and 75 deep, $\langle|M_{\mathbf q}|^2\rangle$ averaged over eight wavevectors was 0.987 times the formula, with a sampling error near one per cent. For the golden rule, a plane wave of unit mass was evolved in 160 white-noise potentials of strength 0.04 on a grid of 128 by 128 points. Its mean momentum decayed at 1.004 times the predicted rate, with a sampling error below one per cent.

**The thickness of the layer.** The density enters through $b$. The potential energy $V_H$ of an electron in the mean field of the others obeys $V_H''=-4\pi n\zeta^2/\kappa$. Without depletion charge the field vanishes deep in the alloy, so one integration gives

$$
V_H'(z)=\frac{4\pi n}{\kappa}\,S(z),\qquad S(z)=\int_z^\infty\zeta^2(z')\,dz' .
$$

With $V_H(0)=0$, a second integration gives $V_H(z)=(4\pi n/\kappa)\int_0^\infty\zeta^2(z')\min(z,z')\,dz'$. Its mean value requires the mean of the smaller of two independent depths. That smaller depth exceeds $z$ with probability $S^2(z)$, hence $\langle\min\rangle=\int_0^\infty S^2dz$. With $u=bz$,

$$
S=e^{-u}\left(1+u+\tfrac12u^2\right),\qquad
S^2=e^{-2u}\left(1+2u+2u^2+u^3+\tfrac14u^4\right).
$$

Using $\int_0^\infty u^ke^{-2u}du=k!/2^{k+1}$ term by term,

$$
\langle\min\rangle=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16\,b},
\qquad \langle V_H\rangle=\frac{33\pi n}{4\kappa b}.
$$

The kinetic energy normal to the wall is

$$
T=\frac1{2m_z}\int_0^\infty(\zeta')^2dz=\frac{b^3}{4m_z}\int_0^\infty\left(1-bz+\tfrac14b^2z^2\right)e^{-bz}dz
=\frac{b^3}{4m_z}\,\frac{1-1+\frac12}{b}=\frac{b^2}{8m_z}.
$$

The energy to be minimized contains half of $\langle V_H\rangle$, since each pair of electrons must be counted once. The field energy confirms this: per unit area of the alloy it is

$$
\frac{\kappa}{8\pi}\int_0^\infty\left(\frac{4\pi n}{\kappa}S\right)^2dz=\frac{2\pi n^2}{\kappa}\langle\min\rangle=\frac n2\langle V_H\rangle .
$$

The field energy inside the insulator depends on $n$ but not on $b$, and the in-plane kinetic energy does not depend on $b$ either. What remains, per electron, is

$$
\mathcal E(b)=\frac{b^2}{8m_z}+\frac{33\pi n}{8\kappa b}.
$$

Setting $d\mathcal E/db=0$ gives

$$
\frac{b}{4m_z}=\frac{33\pi n}{8\kappa b^2}
\quad\Longrightarrow\quad b^3=\frac{33\pi m_zn}{2\kappa}.
$$

Both terms of $\mathcal E$ are convex for $b>0$, so this is the minimum. Inserting it in the mobility,

$$
\boxed{\;\mu=\frac{16}{3\,m_t^2\,x(1-x)\,U^2\,\Omega}\left(\frac{2\kappa}{33\pi m_z n}\right)^{1/3}\propto n^{-1/3}\;}
$$

at fixed alloy and masses. A higher density strengthens the field that presses the electrons to the wall. The kinetic cost of confinement, proportional to $b^2$, resists the electrostatic gain, proportional to $n/b$, and the balance gives $b\propto n^{1/3}$. Eight times the density halves both the thickness and the mobility.

The exponent does not rest on the trial function. The one-subband Hartree equation is $-\zeta''/(2m_z)+V_H\zeta=E\zeta$. Put $z=Ls$ and $\zeta=L^{-1/2}\chi(s)$, then multiply by $L^2$:

$$
-\frac{\chi''}{2m_z}+\frac{4\pi nL^3}{\kappa}\left[\int_0^\infty\chi^2(s')\min(s,s')\,ds'\right]\chi=L^2E\,\chi .
$$

With $L=n^{-1/3}$ the density disappears from the equation for $\chi$. Then $I_4=L^{-1}\int\chi^4ds\propto n^{1/3}$, so the same power law holds for the Hartree ground state. The prefactor does change, as the numbers below show.

**Depletion charge.** Let a fixed depletion charge of sheet density $N_d$ extend much deeper than the electrons. Across the channel it adds the potential energy $4\pi N_dz/\kappa$, with mean $12\pi N_d/(\kappa b)$. No factor of one half appears, because this charge is external to the electron layer. The minimum condition becomes

$$
\frac b{4m_z}=\frac{1}{b^2}\left(\frac{12\pi N_d}{\kappa}+\frac{33\pi n}{8\kappa}\right)
\quad\Longrightarrow\quad
b^3=\frac{48\pi m_z}{\kappa}\left(N_d+\frac{11}{32}n\right).
$$

Since $\mu\propto1/b$, differentiation at fixed $N_d$ gives the local exponent

$$
\frac{d\ln\mu}{d\ln n}=-\frac13\,\frac{11n/32}{N_d+11n/32}=-\frac{1}{3}\,\frac{1}{1+32N_d/(11n)} .
$$

"Negligible depletion charge" thus means $N_d\ll 11n/32$. In the opposite limit the depletion field alone fixes the thickness, and the unscreened mobility no longer depends on $n$.

**A worked case.** Take a silicon-rich SiGe electron channel on a (001) face near 4 K, with $x=0.2$, $U=0.5$ eV, lattice constant 0.545 nm, $\kappa=12.5$, $m_z=0.92$, $m_t=0.19$, $g=2$ and $n=3\times10^{11}$ cm$^{-2}$. The diamond cell holds eight sites, so $\Omega=0.545^3/8=0.0202$ nm$^3$. Restoring the Bohr radius, 0.0529 nm, as the unit of length,

$$
b^3=\frac{33\pi(0.92)(0.003\ \mathrm{nm^{-2}})}{2(12.5)(0.0529\ \mathrm{nm})}=0.216\ \mathrm{nm^{-3}},\qquad b=0.600\ \mathrm{nm^{-1}} .
$$

The mean depth is $3/b=5.00$ nm, or 50.0 angstrom, and $I_4=3b/16=0.1126$ nm$^{-1}$. With $\hbar^2/m_e=0.0762$ eV nm$^2$, the level broadening is

$$
\frac{\hbar}{\tau}=\frac{0.19\,(0.16)(0.5\ \mathrm{eV})^2(0.0202\ \mathrm{nm^3})(0.1126\ \mathrm{nm^{-1}})}{0.0762\ \mathrm{eV\,nm^2}}=0.227\ \mathrm{meV}.
$$

Hence $\tau=2.90$ ps, and $\mu=e\tau/(m_tm_e)$ is about $2.68\times10^4$ cm$^2$/Vs. The Fermi energy is 1.89 meV, and the Fermi wavevector times the mean free path is 16.6, which is consistent with weak scattering.

Between $1.5\times10^{11}$ and $1.2\times10^{12}$ cm$^{-2}$, a factor of eight, the trial mobility falls from 33,800 to 16,900 cm$^2$/Vs. The self-consistent Hartree mobility falls from 30,100 to 15,060 cm$^2$/Vs. Both fitted exponents are $-0.3333$. Both calculations place all electrons in one subband by assumption; without depletion charge the Hartree levels contradict this in the upper part of the series, as the section on screening shows. The Hartree mobility is 0.891 times the trial one: the variational envelope underestimates $I_4$ by about 11 per cent relative to the Hartree value.

A depletion density of $10^{10}$ cm$^{-2}$ gives $32N_d/(11n)=0.097$. The exponent becomes $-0.304$, and the trial mobility drops by 3 per cent to 26,000 cm$^2$/Vs.

**Image force.** An oxide of permittivity $\kappa_i<\kappa$ repels an electron in the alloy with the classical image energy $C/z$, where $C=(\kappa-\kappa_i)/[4\kappa(\kappa+\kappa_i)]$. Since $\langle1/z\rangle=b/2$, the energy gains a term $Cb/2$, and the minimum condition, multiplied by $b^2$, reads

$$
\frac{b^3}{4m_z}+\frac{C\,b^2}{2}=\frac{33\pi n}{8\kappa}.
$$

The left side grows with a power of $b$ between two and three, so $\mu$ falls with an exponent between $-1/2$ and $-1/3$. For $\kappa_i=3.9$ and no depletion charge, the trial function gives $-0.388$ in the example and a mobility of 32,200 cm$^2$/Vs, 20 per cent above the value without image force. The self-consistent Hartree solution gives a smaller rise, 14 per cent, and an exponent of $-0.37$.

**Screening.** A much larger change comes from the electrons' response to the alloy potential. For a degenerate layer at zero temperature in a uniform dielectric, linear static response in the random-phase approximation divides the intravalley matrix element by

$$
\epsilon(q)=1+\frac{q_s}{q}F(q),\qquad q_s=\frac{2gm_t}{\kappa},\qquad
F(q)=\iint\zeta^2(z)\,\zeta^2(z')\,e^{-q|z-z'|}\,dz\,dz' ,
$$

for $q\le2k_F$. Here $q_s/q$ is the Coulomb interaction $2\pi/(\kappa q)$ times the density of states $gm_t/\pi$, and $k_F^2=2\pi n/g$. With $q=2k_F\sin(\theta/2)$ the rate becomes

$$
\frac1{\tau_s}=\frac1\tau\,\frac1\pi\int_0^\pi\frac{1-\cos\theta}{\epsilon^2(q)}\,d\theta .
$$

In the example, taken at zero temperature, this raises the mobility by a factor of 28.7, to $7.7\times10^5$ cm$^2$/Vs, and changes the local exponent to $-1.24$. At 4.2 K the Fermi energy is only about five times the thermal energy; with the static response at that temperature and the lifetime averaged with weight $E(-\partial f/\partial E)$, where $E$ is the in-plane kinetic energy and $f$ the Fermi function, the factor is about 21 and the exponent about $-0.97$. The random-phase approximation leaves out exchange and correlation among the screening electrons, which matter at this low density. A Hubbard local-field correction, a rough allowance for exchange that multiplies $q_sF/q$ by $1-G$ with $G=q/(2g\sqrt{q^2+k_F^2})$, lowers the zero-temperature factor from 28.7 to about 20 and changes the exponent there to about $-1.19$. The strong-screening limit accounts for the steeper fall at zero temperature. If $q_s\gg q$ and $q\ll b$, then $F\to1$ and $1/\epsilon^2\to q^2/q_s^2$. The rate then scales as $b\,k_F^2/q_s^2\propto n^{1/3}\,n=n^{4/3}$, so the limiting exponent is $-4/3$.

Nor can screening be removed freely while the other assumptions are kept. Without depletion charge the potential levels off at $V_\infty=(4\pi n/\kappa)\langle z\rangle=12\pi n/(\kappa b)$, and states above that plateau extend into the alloy. The minimum condition, multiplied by $b$, gives $2T=33\pi n/(8\kappa b)$, or $\pi n/(\kappa b)=16T/33$. It follows that

$$
\langle V_H\rangle=\frac{33}{4}\,\frac{16}{33}T=4T,\qquad V_\infty=12\,\frac{16}{33}T=\frac{64}{11}T .
$$

The subband level is $T+\langle V_H\rangle=5T$, so the plateau lies only $\Delta=\frac9{11}T$ above it. For a degenerate layer to remain in one subband, $E_F=k_F^2/(2m_t)$ must be smaller than $\Delta$. Define $s=q_s/(2k_F)=gm_t/(\kappa k_F)$. Using $n=gk_F^2/(2\pi)$,

$$
b^3=\frac{33\,g\,m_zk_F^2}{4\kappa}=\frac{33}{4}\,\frac{m_z}{m_t}\,s\,k_F^3,
$$

$$
\frac{E_F}{\Delta}=\frac{11}{9}\,\frac{k_F^2}{2m_t}\,\frac{8m_z}{b^2}
=\frac{44}{9}\left(\frac{m_z}{m_t}\right)^{1/3}\left(\frac{33s}{4}\right)^{-2/3}.
$$

The condition $E_F<\Delta$ therefore requires

$$
s>\frac4{33}\left(\frac{44}9\right)^{3/2}\sqrt{\frac{m_z}{m_t}}\simeq1.31\sqrt{\frac{m_z}{m_t}} .
$$

For $m_z\ge m_t$, the screening wavevector must exceed $2k_F$. The factor $F<1$ softens its effect, but in this Hartree estimate with the Fang-Howard function a small $q_s/(2k_F)$ cannot justify leaving screening out. The example has $s=5.92$ against a required 2.88, and $E_F/\Delta=0.62$. At fixed material $s\propto n^{-1/2}$, so $E_F/\Delta\propto n^{1/3}$ and reaches one near $1.3\times10^{12}$ cm$^{-2}$ in this estimate. The self-consistent Hartree potential leaves less room: in the example its plateau lies 2.39 meV above the level instead of 3.05 meV, so the ratio is 0.79 and reaches one already near $6\times10^{11}$ cm$^{-2}$. Above that density the one-subband Hartree solution contradicts its own assumption, and the series tests only the scaling of the model.

These margins leave out exchange, which lowers the occupied level relative to the plateau. With exchange added in the local-density approximation, in its isotropic three-dimensional form with the density shared between the two valleys, the plateau in the example lies about 7.3 meV above the level instead of 2.39 meV; allowing for the mass anisotropy lowers this to about 7.0 meV. In the isotropic form a second subband is bound slightly below the plateau, about 6.7 meV above the lowest level and still well above the Fermi energy. At $1.2\times10^{12}$ cm$^{-2}$ the plateau lies about 15 meV and the second subband about 14 meV above the lowest level, against a Fermi energy of 7.6 meV. The numerical bound on $s$ is therefore a property of the Hartree model. Exchange widens the one-subband range, but the ratio of the Fermi energy to the margin still grows with density, from about 0.26 to about 0.51 between these two cases.

The boxed formula thus gives the mobility for bare intravalley scattering, not a prediction for a degenerate, screened layer. There is one channel in which its density law may survive. Scattering between the two equivalent valleys transfers a large crystal wavevector, at which the response of the layer should be weak. The extra phase at each site has unit modulus, so the disorder average again contains $I_4$, with its own strength in place of $U$. If that strength equalled $U$, the total unscreened mobility would be halved, to 13,400 cm$^2$/Vs. With only the intravalley part screened, at zero temperature, the total would be $1/(1+1/28.7)=0.97$ times the bare intravalley mobility, so intervalley scattering of this strength would take away nearly all of the 28.7-fold gain. The value of $U$ does not fix the intervalley strength.

**Comparison with real channels.** The parameters are rough typical values for relaxed silicon-rich SiGe. The least certain is $U$, an effective quantity that depends on the scattering model; raising it by 20 per cent lowers the mobility by 31 per cent, because $\mu\propto U^{-2}$. The density is low for a transistor in strong inversion, where $10^{12}$ to $10^{13}$ cm$^{-2}$ is usual, and charged defects and interface roughness add scattering that is absent here. The depletion density of $10^{10}$ cm$^{-2}$ also implies a very pure layer: for uniform doping and a band bending of 1 V it corresponds to about $7\times10^{12}$ cm$^{-3}$. At $10^{15}$ cm$^{-3}$ the depletion density would be about $1.2\times10^{11}$ cm$^{-2}$ and the unscreened exponent in the example only about $-0.16$, so the $-1/3$ law requires low doping or a higher electron density. With $N_d=10^{10}$ cm$^{-2}$ the Hartree calculation puts the second subband 4.16 meV and the other valleys 4.40 meV above the lowest level. Both lie above the Fermi energy by several times the thermal energy at 4.2 K, 0.36 meV. At 300 K the thermal energy is 25.9 meV, many levels are occupied, and the one-subband formula does not apply to this channel. For intravalley scattering alone, screening is the largest of the neglected effects sized here for cold operation: in a uniform dielectric and the random-phase approximation it raises the mobility by a factor of about 29 at zero temperature and about 21 at 4.2 K. Beside a thick oxide with $\kappa_i=3.9$ and no nearby gate, the zero-temperature factor for the same envelope and approximation is about 38. The local-field correction mentioned above lowers the two zero-temperature factors by about a third. Intervalley scattering, whose strength is not known here, can remove much of that gain. Exchange, in the local-density approximation and without depletion charge, makes the layer thinner and lowers the unscreened Hartree mobility of the example by about 14 per cent; it also changes the exponent slightly, to about $-0.31$ between $3\times10^{11}$ and $1.2\times10^{12}$ cm$^{-2}$. Correlation, penetration into the barrier and clustering of the alloy atoms have not been sized. The remaining values are in the numerical output.

## Computed values

```
alloy fraction x = 0.2
site potential difference U = 0.5 eV
lattice constant = 0.545 nm
volume per site = 0.02023 nm^3
permittivity: alloy 12.5, oxide 3.9
masses: normal 0.92, in plane 0.19 (electron masses)
valleys = 2
sheet density n = 3.00e+11 cm^-2
b = 0.6003 nm^-1
mean depth 3/b = 4.998 nm
mean depth, converted = 49.98 angstrom
overlap integral I4 = 0.11255 nm^-1
kinetic energy normal to wall = 3.731 meV
lifetime tau = 2.898 ps
mobility = 26824 cm2/Vs
density (cm^-2), mobility trial, mobility Hartree (cm2/Vs):
  1.50e+11  33797  30118
  3.00e+11  26825  23905
  6.00e+11  21291  18973
  1.20e+12  16899  15059
exponent, trial function = -0.3333
exponent, Hartree = -0.3333
mobility ratio Hartree/trial = 0.8911
random alloy: sampled/formula |M|^2 = 0.987
wave evolution: decay rate/formula = 1.004
depletion density tried = 1.0e+10 cm^-2
mobility with depletion = 26010 cm2/Vs
exponent with depletion = -0.3039
mobility with image force = 32197 cm2/Vs
exponent with image force = -0.3878
mobility with screening = 7.702e+05 cm2/Vs
screened/unscreened mobility = 28.7
exponent with screening = -1.241
Fermi energy = 1.890 meV
plateau above subband, no depletion = 3.052 meV
Fermi energy / plateau margin = 0.619
screening ratio s = 5.917
s needed for one subband = 2.883
second subband gap, with depletion = 4.163 meV
other valleys gap, with depletion = 4.398 meV
kT at 4.2 K = 0.362 meV
kT at 300 K = 25.85 meV
mobility, equal intervalley = 13412 cm2/Vs
level broadening hbar/tau = 0.2271 meV
k_F times mean free path = 16.6
```
